# Bloch–Grüneisen crossover of a degenerate oxide: an estimate: a numerical check

```python
"""Bloch-Grueneisen scale of a degenerate oxide.
Result under test: T_BG = 2 hbar v_L k_F / k_B, k_F = (3 pi^2 n)^(1/3), and
1/tau = 8 D^2 m k_F^2/(pi hbar^2 rho v_L) * S(t), t = T/T_BG,
S(t) = t^5 * integral_0^(1/t) x^5/[(e^x-1)(1-e^-x)] dx.
n: electron density, m: band mass, v_L: longitudinal sound speed,
D: deformation potential, rho: mass density. SI units inside the program.
The material parameters are round, rough values typical of doped indium oxide.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

n = 1e26
m = 0.3 * m_e
v_L, v_T = 6000.0, 3300.0
n_at = 7.5e28
rho = 7000.0
D = 5.0 * e
eps_static, eps_inf = 9.0, 4.0
omega_LO = 0.050 * e / hbar
film_mobility = 40e-4
mass_ratio = 1.2

kF = (3 * pi**2 * n) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * m)
vF = hbar * kF / m
T_BG = 2 * hbar * v_L * kF / kB
T_BG_trans = 2 * hbar * v_T * kF / kB
v_D = (3 / (1 / v_L**3 + 2 / v_T**3)) ** (1 / 3)
qD = (6 * pi**2 * n_at) ** (1 / 3)
Theta = hbar * v_D * qD / kB


def count_points(radius):
    """Number of integer triples inside a sphere."""
    r = int(radius) + 1
    a = np.arange(-r, r + 1) ** 2
    return np.count_nonzero(
        a[:, None, None] + a[None, :, None] + a[None, None, :] < radius**2)


# Box counting of electron states and of phonon modes
L = 200e-9
n_count = 2 * count_points(kF * L / (2 * pi)) / L**3
assert abs(n_count / n - 1) < 0.005
L = 15e-9
w_D = kB * Theta / hbar
modes = (count_points(w_D / v_L * L / (2 * pi))
         + 2 * count_points(w_D / v_T * L / (2 * pi)))
assert abs(modes / (3 * n_at * L**3) - 1) < 0.01
ratio_formula = v_L / v_D * (4 * n / n_at) ** (1 / 3)
assert abs(T_BG / Theta / ratio_formula - 1) < 1e-10
assert T_BG / Theta < 1 / 3 and 50 < T_BG < 200

# Electron density from Fermi functions, chemical potential, screening
k_grid = np.linspace(0, 2.5 * kF, 20001)
E_grid = (hbar * k_grid) ** 2 / (2 * m)


def density(mu, T):
    y = k_grid**2 * expit((mu - E_grid) / (kB * T)) / pi**2
    return (y.sum() - 0.5 * (y[0] + y[-1])) * (k_grid[1] - k_grid[0])


def chemical_potential(T):
    return EF * brentq(lambda u: density(u * EF, T) / n - 1, 0.5, 1.2)


dos = m * kF / (pi**2 * hbar**2)
h = 0.005 * EF
dn_dmu = (density(EF + h, 30) - density(EF - h, 30)) / (2 * h)
assert abs(dn_dmu / dos - 1) < 2e-3
qs = np.sqrt(e**2 * dos / (epsilon_0 * eps_static))
qs_inf = np.sqrt(e**2 * dos / (epsilon_0 * eps_inf))


def final_state(k, s, sound, omega0):
    """Final wavevector and phonon q after absorption; s = sin(angle/2)."""
    k2 = k + 0 * s
    for _ in range(40):
        q = np.sqrt((k2 - k) ** 2 + 4 * k * k2 * s**2)
        k2 = np.sqrt(k**2 + 2 * m * (omega0 + sound * q) / hbar)
    q = np.sqrt((k2 - k) ** 2 + 4 * k * k2 * s**2)
    return k2, q


# Largest phonon wavevector that an electron at k_F can absorb
q_scan = final_state(kF, np.linspace(0.01, 1, 500), v_L, 0.0)[1]
assert abs(q_scan.max() / (2 * kF + 2 * m * v_L / hbar) - 1) < 1e-8

xe, we = np.polynomial.legendre.leggauss(300)
xs, ws = np.polynomial.legendre.leggauss(160)


def direct_rate(T, coupling, sound, omega0):
    """Momentum-loss rate from the golden rule, summed over initial energy
    and angle. coupling(q) = volume * |matrix element|^2."""
    kT = kB * T
    mu = chemical_potential(T)
    lo, hi = max(mu - 40 * kT, 0.01 * EF), mu + 25 * kT
    E = (lo + (hi - lo) * (xe + 1) / 2)[:, None]
    dE = (we * (hi - lo) / 2)[:, None]
    k = np.sqrt(2 * m * E) / hbar
    dk = m / (hbar**2 * k) * dE
    s = ((xs + 1) / 2)[None, :]
    dcos = 4 * s * (ws / 2)[None, :]
    k2, q = final_state(k, s, sound, omega0)
    quantum = hbar * (omega0 + sound * q)
    cosine = 1 - 2 * s**2
    jac = hbar**2 * k2 / m - hbar * sound * (k2 - k * cosine) / q
    occupied = expit((mu - E) / kT)
    empty = expit((E + quantum - mu) / kT)
    phonons = 1 / np.expm1(quantum / kT)
    initial = 4 * pi * k**2 * dk / (2 * pi) ** 3
    final = 2 * pi * k2**2 * dcos / ((2 * pi) ** 3 * jac)
    golden = 2 * pi / hbar * coupling(q) * phonons
    loss = np.sum(initial * final * golden * occupied * empty * q**2 / 3)
    return loss / (kT * m * n / (2 * hbar**2))


def shape(t, s=0.0):
    """S(t), with optional static screening, s = q_screen/(2 k_F)."""
    def f(y):
        screen = (y * y / (y * y + s * s)) ** 2
        return y**5 / (4 * t * np.sinh(y / (2 * t)) ** 2) * screen
    return quad(f, 0, min(1.0, 60 * t), epsabs=0, epsrel=1e-9, limit=200)[0]


def linear_limit(t, s=0.0):
    return t * quad(lambda y: y**3 * (y * y / (y * y + s * s)) ** 2, 0, 1)[0]


def exponent(t, s=0.0):
    d = 0.01
    return np.log(shape(t * np.exp(d), s) / shape(t * np.exp(-d), s)) / (2 * d)


prefactor = 8 * D**2 * m * kF**2 / (pi * hbar**2 * rho * v_L)


def acoustic_rate(T, s=0.0):
    return prefactor * shape(T / T_BG, s)


def bare(q):
    return D**2 * hbar * q / (2 * rho * v_L)


def screened(q):
    return bare(q) * (q**2 / (q**2 + qs**2)) ** 2


# Golden-rule sum against the one-dimensional formula.
# Tolerance covers the neglected terms of order (kT/E_F)^2 and v_L/v_F.
s_red = qs / (2 * kF)
deviation = []
for T in (10, 30, 130, 300):
    deviation.append(direct_rate(T, bare, v_L, 0.0) / acoustic_rate(T) - 1)
    assert abs(deviation[-1]) < 0.03
dev_scr = direct_rate(30, screened, v_L, 0.0) / acoustic_rate(30, s_red) - 1
assert abs(dev_scr) < 0.03

# Limits of S(t)
assert abs(shape(0.01) / 0.01**5 / (120 * zeta(5)) - 1) < 1e-6
assert abs(shape(2.0) / (2.0 / 4) - (1 - 1 / 72)) < 3e-4
assert abs(exponent(0.003, s_red) - 9) < 0.15
t_cross = (480 * zeta(5)) ** -0.25
t_cross_num = brentq(
    lambda t: shape(0.01) * (t / 0.01) ** 5 - shape(50.0) * t / 50, 0.05, 1)
assert abs(t_cross_num / t_cross - 1) < 1e-3
t5 = brentq(lambda t: shape(t) / linear_limit(t) - 0.95, 0.3, 5)
t5_s = brentq(lambda t: shape(t, s_red) / linear_limit(t, s_red) - 0.95, 0.3, 5)
t3 = brentq(lambda t: exponent(t) - 3, 0.03, 1)
t3_s = brentq(lambda t: exponent(t, s_red) - 3, 0.03, 1)

# Polar optical phonons: check of the sum for a soft unscreened mode, then use
kappa = 1 / eps_inf - 1 / eps_static
w_soft = 0.002 * e / hbar
c_soft = e**2 * hbar * w_soft * kappa / (2 * epsilon_0)
x = hbar * w_soft / (kB * 30)
soft_formula = (m * c_soft / (pi * hbar**3 * kF)
                * x / (4 * np.sinh(x / 2) ** 2))
soft_direct = direct_rate(30, lambda q: c_soft / q**2, 0.0, w_soft)
assert abs(soft_direct / soft_formula - 1) < 0.03


def polar(q):
    c = e**2 * hbar * omega_LO * kappa / (2 * epsilon_0 * q**2)
    return c * (q**2 / (q**2 + qs_inf**2)) ** 2


def polar_rate(T):
    return direct_rate(T, polar, 0.0, omega_LO)


T_equal = brentq(lambda T: np.log(polar_rate(T) / acoustic_rate(T)),
                 35, 300, xtol=0.01)
plasmon = hbar * np.sqrt(n * e**2 / (epsilon_0 * eps_inf * m))
assert plasmon > hbar * omega_LO

# Ionized impurities, one per electron: angular integral against closed form
v0 = e**2 / (epsilon_0 * eps_static)


def angular(c):
    return 0.5 * (1 - c) * (v0 / (2 * kF**2 * (1 - c) + qs**2)) ** 2


imp_direct = 2 * pi / hbar * n * dos / 2 * quad(angular, -1, 1, epsabs=0)[0]
b = 4 * kF**2 / qs**2
imp_rate = (n * m * v0**2 / (8 * pi * hbar**3 * kF**3)
            * (np.log(1 + b) - b / (1 + b)))
assert abs(imp_direct / imp_rate - 1) < 1e-6


def mobility(rate):
    return e / (m * rate) * 1e4


def resistivity(rate):
    return m * rate / (n * e**2) * 1e8


mfp = vF * film_mobility * m / e
film_res = 1e8 / (n * e * film_mobility)
# Sine dispersion ending at q_D, as if the primitive cell held one atom.
# Indium oxide has 40 atoms per primitive cell: its acoustic branches end near
# 4.8 nm^-1, and a sine ending there lowers the energy at 2k_F by about 14 %.
u = pi * kF / qD
softening = 1 - np.sin(u) / u

print(f"electron density n = {n*1e-6:.2e} cm^-3; mass = {m/m_e:.2f} m_e")
print(f"sound speeds v_L, v_T = {v_L:.0f}, {v_T:.0f} m/s")
print(f"atom density = {n_at*1e-6:.2e} cm^-3; mass density = {rho/1000:.1f} g/cm^3")
print(f"deformation potential = {D/e:.1f} eV")
print(f"dielectric constants static, high-frequency = {eps_static:.0f}, {eps_inf:.0f}")
print(f"Fermi wavevector k_F = {kF*1e-9:.3f} nm^-1; 2k_F = {2*kF*1e-9:.3f} nm^-1")
print(f"phonon wavelength at q = 2k_F: {pi/kF*1e9:.2f} nm")
print(f"phonon energy at q = 2k_F: {kB*T_BG/e*1e3:.2f} meV")
print(f"T_BG longitudinal = {T_BG:.1f} K")
print(f"same scale with transverse speed = {T_BG_trans:.1f} K")
print(f"Debye mean speed = {v_D:.0f} m/s; Debye wavevector = {qD*1e-9:.2f} nm^-1")
print(f"Debye temperature = {Theta:.0f} K; T_BG/Theta_D = {T_BG/Theta:.3f}")
print(f"wavevector ratio 2k_F/q_D = {2*kF/qD:.3f}; speed ratio v_L/v_D = {v_L/v_D:.3f}")
print(f"density where 2k_F = q_D: {n_at/4*1e-6:.2e} cm^-3")
# Linear dispersion is assumed. In indium oxide 2k_F reaches the end of the
# acoustic branches near 4.7e20 cm^-3, so the last density lies outside its range.
for nn in (1e25, 1e26, 1e27):
    tt = 2 * hbar * v_L * (3 * pi**2 * nn) ** (1 / 3) / kB
    print(f"T_BG (linear dispersion) at n = {nn*1e-6:.0e} cm^-3: {tt:.1f} K")
print(f"low-T integral 120 zeta(5) = {120*zeta(5):.3f}")
print(f"asymptotes cross at t = {t_cross:.4f}, T = {t_cross*T_BG:.1f} K")
print(f"local exponent at that crossing = {exponent(t_cross):.2f}")
print(f"rate/linear law at T = T_BG: {shape(1.0)/linear_limit(1.0):.4f}")
print(f"linear law 5% too high at T = {t5*T_BG:.1f} K")
print(f"local exponent equals 3 at T = {t3*T_BG:.1f} K")
for T in (10, 30, 100, 300):
    r = acoustic_rate(T)
    print(f"T = {T} K: acoustic rate {r:.3e} s^-1, mobility {mobility(r):.3e} cm2/Vs,"
          f" exponent {exponent(T/T_BG):.2f}")
print(f"largest deviation of golden-rule sum = {100*max(map(abs, deviation)):.2f} %")
print(f"Fermi energy = {EF/e:.3f} eV; Fermi temperature = {EF/kB:.0f} K")
print(f"kT/E_F at T_BG = {kB*T_BG/EF:.4f}; at 300 K = {kB*300/EF:.4f}")
print(f"Fermi speed = {vF:.3e} m/s; v_L/v_F = {v_L/vF:.4f}")
print(f"screening wavevector (static) = {qs*1e-9:.3f} nm^-1")
print(f"screened/unscreened acoustic rate at 30 K = {acoustic_rate(30,s_red)/acoustic_rate(30):.3f}")
print(f"screened/unscreened acoustic rate at 300 K = {acoustic_rate(300,s_red)/acoustic_rate(300):.3f}")
print(f"screened: linear law 5% too high at {t5_s*T_BG:.1f} K")
print(f"screened: local exponent equals 3 at {t3_s*T_BG:.1f} K")
print(f"optical phonon = {hbar*omega_LO/e*1e3:.0f} meV; plasmon = {plasmon/e*1e3:.0f} meV")
print(f"screened polar rate = unscreened acoustic rate at {T_equal:.0f} K")
print(f"polar/acoustic rate at T_BG = {polar_rate(T_BG)/acoustic_rate(T_BG):.2f}")
print(f"polar/acoustic rate at 300 K = {polar_rate(300)/acoustic_rate(300):.2f}")
print(f"ionized-impurity mobility = {mobility(imp_rate):.0f} cm2/Vs")
print(f"assumed film mobility = {film_mobility*1e4:.0f} cm2/Vs")
print(f"film resistivity = {film_res:.0f} microohm cm")
print(f"acoustic resistivity at T_BG = {resistivity(acoustic_rate(T_BG)):.2f} microohm cm")
print(f"acoustic share at T_BG = {100*resistivity(acoustic_rate(T_BG))/film_res:.2f} %")
print(f"film mean free path = {mfp*1e9:.2f} nm; k_F*l = {kF*mfp:.2f}")
print(f"temperature where thermal phonon q*l = 1: {hbar*v_L/(kB*mfp):.1f} K")
print(f"assumed mass ratio (one heavier axis) = {mass_ratio:.1f}; T_BG span along axes = "
      f"{T_BG*mass_ratio**(-1/6):.1f} to {T_BG*mass_ratio**(1/3):.1f} K")
print(f"lowering of phonon energy at 2k_F by a sine ending at q_D (one atom per cell) = {100*softening:.2f} %")
print("OK")
```

Running it gives:

```
electron density n = 1.00e+20 cm^-3; mass = 0.30 m_e
sound speeds v_L, v_T = 6000, 3300 m/s
atom density = 7.50e+22 cm^-3; mass density = 7.0 g/cm^3
deformation potential = 5.0 eV
dielectric constants static, high-frequency = 9, 4
Fermi wavevector k_F = 1.436 nm^-1; 2k_F = 2.872 nm^-1
phonon wavelength at q = 2k_F: 2.19 nm
phonon energy at q = 2k_F: 11.34 meV
T_BG longitudinal = 131.6 K
same scale with transverse speed = 72.4 K
Debye mean speed = 3678 m/s; Debye wavevector = 16.44 nm^-1
Debye temperature = 462 K; T_BG/Theta_D = 0.285
wavevector ratio 2k_F/q_D = 0.175; speed ratio v_L/v_D = 1.631
density where 2k_F = q_D: 1.87e+22 cm^-3
T_BG (linear dispersion) at n = 1e+19 cm^-3: 61.1 K
T_BG (linear dispersion) at n = 1e+20 cm^-3: 131.6 K
T_BG (linear dispersion) at n = 1e+21 cm^-3: 283.6 K
low-T integral 120 zeta(5) = 124.431
asymptotes cross at t = 0.2117, T = 27.9 K
local exponent at that crossing = 2.74
rate/linear law at T = T_BG: 0.9465
linear law 5% too high at T = 136.4 K
local exponent equals 3 at T = 25.1 K
T = 10 K: acoustic rate 6.153e+08 s^-1, mobility 9.528e+06 cm2/Vs, exponent 4.92
T = 30 K: acoustic rate 4.523e+10 s^-1, mobility 1.296e+05 cm2/Vs, exponent 2.56
T = 100 K: acoustic rate 3.406e+11 s^-1, mobility 1.721e+04 cm2/Vs, exponent 1.19
T = 300 K: acoustic rate 1.111e+12 s^-1, mobility 5.275e+03 cm2/Vs, exponent 1.02
largest deviation of golden-rule sum = 1.53 %
Fermi energy = 0.262 eV; Fermi temperature = 3039 K
kT/E_F at T_BG = 0.0433; at 300 K = 0.0987
Fermi speed = 5.541e+05 m/s; v_L/v_F = 0.0108
screening wavevector (static) = 1.073 nm^-1
screened/unscreened acoustic rate at 30 K = 0.608
screened/unscreened acoustic rate at 300 K = 0.652
screened: linear law 5% too high at 140.8 K
screened: local exponent equals 3 at 27.0 K
optical phonon = 50 meV; plasmon = 339 meV
screened polar rate = unscreened acoustic rate at 91 K
polar/acoustic rate at T_BG = 3.33
polar/acoustic rate at 300 K = 9.70
ionized-impurity mobility = 148 cm2/Vs
assumed film mobility = 40 cm2/Vs
film resistivity = 1560 microohm cm
acoustic resistivity at T_BG = 4.97 microohm cm
acoustic share at T_BG = 0.32 %
film mean free path = 3.78 nm; k_F*l = 5.43
temperature where thermal phonon q*l = 1: 12.1 K
assumed mass ratio (one heavier axis) = 1.2; T_BG span along axes = 127.7 to 139.9 K
lowering of phonon energy at 2k_F by a sine ending at q_D (one atom per cell) = 1.25 %
OK
```
